\section*{Neutral fraction of dangling bonds with negative effective U}

\section{Problem}

A silicon atom at an interface with its oxide may lack one bonding partner. The orbital left over, a dangling bond, can hold zero, one or two electrons. The three charge states are called $D^+$, $D^0$ and $D^-$. Let $E_+$, $E_0$ and $E_-$ be their energies, each taken after the surrounding atoms have relaxed for that charge state. The energies needed to add the first and the second electron are the two levels of the defect,
\begin{equation}
\varepsilon_1=E_0-E_+,\qquad \varepsilon_2=E_--E_0 ,
\label{levels}
\end{equation}
and their difference is the effective correlation energy,
\begin{equation}
U=\varepsilon_2-\varepsilon_1=E_++E_--2E_0 .
\label{Udef}
\end{equation}

Suppose that $U=-0.20$ eV, that the temperature is $T=300$ K, and that the Fermi level $\mu$ lies midway between $\varepsilon_1$ and $\varepsilon_2$. What fraction of the dangling bonds is neutral? How does the answer change if $\mu$ moves, and what would it be if $U$ were positive?

The sites are taken as identical, independent of one another, and in equilibrium with the electrons of the silicon. The state $D^0$ has one unpaired electron and hence two spin states; $D^+$ and $D^-$ have one state each. The vibrations are assumed to contribute the same entropy in all three charge states. Energies are in eV, and $k$ is Boltzmann's constant in eV/K.

For definiteness, put the midpoint of the levels 0.56 eV above the valence band edge, near the middle of the silicon gap. Since $\varepsilon_2-\varepsilon_1=-0.20$ eV, the levels are $\varepsilon_1=0.66$ eV and $\varepsilon_2=0.46$ eV. The second electron is bound more strongly than the first.

\section{How U can be negative}

Two electrons in one orbital repel each other, so a negative $U$ needs a source of energy that outweighs the repulsion. Relaxation of the atoms can supply it. A simple model has one atomic displacement $q$, measured from the relaxed position of the neutral site, with force constant $K$. The charged states feel forces of equal size and opposite direction. With $n$ electrons on the site,
\begin{equation}
E_n(q)=\varepsilon n+U_c\,\delta_{n,2}+\tfrac12Kq^2+\lambda(n-1)q ,
\end{equation}
where $\varepsilon$ is the orbital energy, $U_c>0$ the repulsion at fixed atoms and $\lambda$ the coupling. Completing the square gives
\begin{equation}
\tfrac12Kq^2+\lambda(n-1)q
=\tfrac12K\left[q+\frac{\lambda(n-1)}{K}\right]^2-P(n-1)^2,
\qquad P=\frac{\lambda^2}{2K}.
\end{equation}
The bracket vanishes at the relaxed position. Therefore $E_+=-P$, $E_0=\varepsilon$ and $E_-=2\varepsilon+U_c-P$, and definition (\ref{Udef}) yields
\begin{equation}
U=-P+(2\varepsilon+U_c-P)-2\varepsilon=U_c-2P .
\end{equation}
In this model $U$ is negative when $2P>U_c$. For example, $U_c=0.40$ eV and $P=0.30$ eV give $U=0.40-0.60=-0.20$ eV.

The square also shows that the charge shifts the centre of the oscillator but leaves its force constant unchanged. The vibrational levels, counted from the lowest one, are then the same in each charge state, which is the assumption made above about entropy.

\section{First estimate by scaling}

Consider two neutral sites, and move the electron of one to the other:
\begin{equation}
2D^0\longrightarrow D^++D^- .
\label{reaction}
\end{equation}
By (\ref{Udef}) the energy changes by $E_++E_--2E_0=U$, so $|U|=0.20$ eV is released. Neutral sites are therefore the excited form of the system, and most sites should be charged.

Making two neutral sites from a charged pair costs $|U|$, so the cost per neutral site is $|U|/2$. With the Fermi level midway there is no preference between $D^+$ and $D^-$, and each takes about half of the sites. If each charge state is counted as a single state, the neutral population is smaller than that of either charged form by a Boltzmann factor:
\begin{equation}
f_0\sim\frac12\,e^{-|U|/2kT}.
\label{estimate}
\end{equation}
At 300 K, $kT=0.025852$ eV, and
\begin{equation}
\frac{|U|}{2kT}=\frac{0.20}{2\times0.025852}=3.868,
\qquad e^{-3.868}=0.0209 .
\end{equation}
The estimate is $f_0\sim0.0104$, or about 1 percent. It should have the right exponent, but factors of order one have been treated loosely.

\section{Exact solution of the model}

\subsection{Weights of the charge states}

Choose $E_+=0$ as the zero of energy. Equations (\ref{levels}) and (\ref{Udef}) then give $E_0=\varepsilon_1$ and $E_-=\varepsilon_1+\varepsilon_2=2\varepsilon_1+U$. A site exchanges electrons with a reservoir at Fermi level $\mu$, so a state with $n$ electrons and energy $E$ has weight $\exp[-(E-n\mu)/kT]$. Adding the states of each charge gives
\begin{align}
w_+&=1,\\
w_0&=2\,e^{(\mu-\varepsilon_1)/kT},\\
w_-&=e^{(2\mu-2\varepsilon_1-U)/kT}.
\end{align}
The factor 2 in $w_0$ counts the two spin directions. The neutral fraction is $f_0=w_0/(w_++w_0+w_-)$.

Let $d$ be the distance of the Fermi level from the midpoint. Since the midpoint is $(\varepsilon_1+\varepsilon_2)/2=\varepsilon_1+U/2$,
\begin{equation}
\mu=\varepsilon_1+\frac U2+d .
\end{equation}
The two exponents become
\begin{equation}
\mu-\varepsilon_1=\frac U2+d,\qquad
2\mu-2\varepsilon_1-U=2d .
\end{equation}
With the abbreviation $x=e^{U/2kT}$, the fraction is
\begin{equation}
f_0=\frac{2x\,e^{d/kT}}{1+2x\,e^{d/kT}+e^{2d/kT}} .
\end{equation}
Divide numerator and denominator by $e^{d/kT}$ and use $e^{-d/kT}+e^{d/kT}=2\cosh(d/kT)$:
\begin{equation}
f_0=\frac{2x}{2x+2\cosh(d/kT)}
=\frac{1}{1+e^{-U/2kT}\cosh(d/kT)} .
\label{general}
\end{equation}

\subsection{Fermi level at the midpoint}

For $d=0$ the hyperbolic cosine is 1, and
\begin{equation}
f_0=\frac{1}{1+e^{-U/2kT}}=\frac{1}{1+e^{|U|/2kT}} ,
\label{midpoint}
\end{equation}
where the second form holds for negative $U$. The numbers give
\begin{equation}
f_0=\frac{1}{1+47.85}=0.0205 .
\end{equation}
About 2 percent of the sites are neutral. At $d=0$ the weights $w_+$ and $w_-$ are both 1, so the remaining sites divide equally: 48.98 percent are $D^+$ and 48.98 percent are $D^-$. The defects as a whole carry no net charge, although nearly every one of them is charged.

\subsection{The same result by counting}

The role of the spin factor is seen most directly without a reservoir. Take a large number $N$ of sites with zero total charge, so that $N_+=N_-$. The number of ways to realise a composition is
\begin{equation}
W=\frac{N!}{N_+!\,N_0!\,N_-!}\,2^{N_0}.
\end{equation}
Let reaction (\ref{reaction}) occur once. Then $N_0$ falls by 2, while $N_+$ and $N_-$ each rise by 1. For large numbers, $W$ is multiplied by
\begin{equation}
\frac{N_0(N_0-1)}{(N_++1)(N_-+1)}\,2^{-2}
\simeq\frac{N_0^2}{4N_+N_-},
\end{equation}
and the Boltzmann factor by $e^{-U/kT}$. At the most probable composition the product of these two changes is 1, so
\begin{equation}
\frac{f_0^2}{f_+f_-}=4\,e^{U/kT}.
\label{massaction}
\end{equation}
Insert $f_+=f_-=(1-f_0)/2$. The right side times $f_+f_-$ is $(1-f_0)^2e^{U/kT}$, and the positive square root is
\begin{equation}
f_0=(1-f_0)\,e^{U/2kT}.
\label{odds}
\end{equation}
Solving for $f_0$ reproduces (\ref{midpoint}). A direct search for the most probable composition of 200000 sites also gives 2.047 percent.

\section{Comparison of the estimate and the solution}

Dividing (\ref{midpoint}) by (\ref{estimate}), with $f_0=x/(1+x)$ and the estimate equal to $x/2$, gives
\begin{equation}
\frac{x/(1+x)}{x/2}=\frac{2}{1+x}=\frac{2}{1.0209}=1.96 .
\end{equation}
The estimate has the correct exponent but is too small by nearly a factor of two. The 2 in the numerator is the spin degeneracy of $D^0$. The denominator $1+x$ expresses the fact that neutral sites are taken from the charged ones, which therefore fill slightly less than the whole; this lowers the result by about 2 percent of its value. If the spin factor is left out of the full solution, the neutral fraction is 1.03 percent, close to the scaling estimate.

\subsection{Limits in temperature and in U}

Equation (\ref{odds}) says that the ratio of neutral to charged sites is $e^{-|U|/2kT}$. If $U$ does not depend on temperature and $\mu$ stays at the midpoint, the ratio has an activation energy of $|U|/2=0.10$ eV. As $T\to0$ the neutral sites disappear. When $kT\gg|U|$ the fraction tends to $1/2$, because two of the four electron states are neutral and all four become equally likely. At 400 K, with $U$ and the position of $\mu$ relative to the levels held fixed, the fraction has grown to 5.2 percent.

For $U=0$ the two spin orbitals are independent, and each is filled with the Fermi probability $p=1/(1+e^{-d/kT})$. The site is neutral if one orbital is filled and the other empty, so
\begin{equation}
f_0=2p(1-p)=\frac{2}{(1+e^{-d/kT})(1+e^{d/kT})}
=\frac{1}{1+\cosh(d/kT)},
\end{equation}
in agreement with (\ref{general}). When $U\ne0$ the two orbitals can no longer be treated as filled independently, since the filling of one then affects the energy of the other.

\subsection{Fermi level away from the midpoint}

Since $\cosh(d/kT)\ge1$, with equality at $d=0$, the neutral fraction is largest at the midpoint. Thus 2 percent is the most that this defect can reach at 300 K for any Fermi level. The reason is visible in the energies $E-n\mu$, which for $D^+$, $D^0$ and $D^-$ are
\begin{equation}
0,\qquad \frac{|U|}2-d,\qquad -2d .
\end{equation}
For $d<0$ the lowest state is $D^+$, and for $d>0$ it is $D^-$. In both cases $D^0$ lies higher than the lowest state by $|U|/2+|d|$. As the Fermi level rises through the midpoint, the stable state changes directly from $D^+$ to $D^-$.

The charge responds strongly to this change. The same weights give
\begin{equation}
f_--f_+=\frac{e^{d/kT}-e^{-d/kT}}{2x+2\cosh(d/kT)}
=\frac{\sinh(d/kT)}{x+\cosh(d/kT)} .
\end{equation}
Near $d=0$ this is $d/[kT(1+x)]$. For $U=-0.20$ eV at 300 K, $x$ is small, and a shift of $\mu$ by a fraction of $kT$ already charges the defects appreciably. A large density of such defects therefore tends to hold the Fermi level near the midpoint. For large positive $U$, $x$ is large and the response at the midpoint is weak.

\section{The silicon interface}

The density of dangling bonds at a thermally grown Si/SiO$_2$ interface without hydrogen passivation is roughly $10^{12}$ cm$^{-2}$. At this density the model with $U=-0.20$ eV predicts
\begin{equation}
0.0205\times10^{12}\ \mathrm{cm^{-2}}\simeq2\times10^{10}\ \mathrm{cm^{-2}}
\end{equation}
unpaired spins, since $D^0$ alone has one. The value of $U$ is the hypothesis of this problem and is not typical of this interface. The usual silicon dangling bond there, the $P_b$ centre, has a positive $U$ of roughly 0.6 eV. With that value, and all else unchanged, (\ref{midpoint}) gives a neutral fraction of 99.999 percent: the sign of $U$ turns a nearly spinless set of defects into one in which nearly every site has a spin. With the Fermi level at the midpoint, spin resonance can distinguish the two cases if the number of dangling bonds is known independently. A weak signal alone cannot, because it could also come from a small number of sites with positive $U$, or from many such sites when the Fermi level lies well outside their two levels.

Real interfaces also break the assumption of identical, independent sites. The following changes are made one at a time, with $U=-0.20$ eV or a mean of that value, and $T=300$ K. The spreads, the softening and the barrier are chosen round values that show the sensitivity of the result; they are not measured properties of the interface.

\paragraph{Spread of U.} Let $U$ vary from site to site with a Gaussian distribution of standard deviation 0.05 eV, while $\mu$ stays at each site's midpoint. The mean neutral fraction rises to 3.1 percent. For small $f_0$ the fraction is nearly $e^{U/2kT}$, a convex function of $U$: sites with a weaker negative $U$ add more neutral bonds than sites with a stronger one remove.

\paragraph{Spread of the midpoint.} If instead the midpoint varies with the same standard deviation and $\mu$ lies at its mean, the fraction falls to 1.1 percent. Most sites then have $d\ne0$, and any such shift lowers $f_0$.

\paragraph{Coulomb interaction.} On a square grid with $10^{12}$ sites per cm$^2$ the spacing is 10 nm. For charges on the plane between two dielectrics the effective relative permittivity is the mean of the two, here roughly $(11.7+3.9)/2=7.8$. The interaction energy of two elementary charges at this spacing is $V=0.0185$ eV. For a pair of sites at the midpoint, the weights of two, one and no neutral sites are $4x^2$, $8x$ and $4\cosh(V/kT)$; the last adds two attractive and two repulsive arrangements. The mean neutral fraction per site is therefore
\begin{equation}
f_0=\frac{4x^2+\tfrac12\,8x}{4x^2+8x+4\cosh(V/kT)}
=\frac{x(1+x)}{x^2+2x+\cosh(V/kT)} ,
\end{equation}
which is 1.6 percent. The attraction between opposite charges favours charged sites. This treats one neighbour at the grid spacing. Randomly placed sites have their nearest neighbour at 5 nm on average, and at that distance the same formula gives about 1 percent. A real layer has many neighbours, at varying distances.

\paragraph{Vibrations.} A harmonic vibration of angular frequency $\omega$ has the partition sum $1/[2\sinh(\hbar\omega/2kT)]$, zero-point energy included. If three vibrations have $\hbar\omega=0.030$ eV in the charged states and a frequency 10 percent lower in $D^0$, the weight of $D^0$ is multiplied by
\begin{equation}
\left[\frac{\sinh(\hbar\omega/2kT)}{\sinh(0.9\,\hbar\omega/2kT)}\right]^3=1.415 .
\end{equation}
With $U$ held fixed as the difference of static energies, the neutral fraction becomes 2.9 percent.

\paragraph{Time to reach equilibrium.} The fractions apply after the sites have had time to exchange electrons with the silicon. For a capture cross-section $\sigma=10^{-15}$ cm$^2$, a carrier speed $v=10^7$ cm/s and a midgap carrier density $n=10^{10}$ cm$^{-3}$, all rough values, the capture time is
\begin{equation}
\tau=\frac{1}{\sigma vn}
=\frac{1}{10^{-15}\times10^{7}\times10^{10}}\ \mathrm{s}=0.01\ \mathrm{s}.
\end{equation}
This is the time for one capture. A change from $D^+$ to $D^-$ needs two electrons. If both must come from the conduction band, it can take much longer, because $D^0$ usually loses its electron before the second arrives. Exchange of electrons with the valence band can shorten it again. If the atoms must first cross a barrier of 0.30 eV, the factor $e^{0.30/0.025852}$ lengthens the time for one capture to about 1100 s. A measurement made soon after a change of gate voltage could then find fractions far from those of (\ref{general}).

The result of 2 percent thus belongs to independent sites with a single sharp value of $U$, at 300 K and with the Fermi level at the midpoint. The separate changes in the sites considered here move it between about 1 and 3 percent; they are examples, not bounds, and their effects need not add. The main values used are listed in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Effective U: -0.20 eV
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Midpoint above valence band edge: 0.56 eV
(+/0) level above valence band edge: 0.66 eV
(0/-) level above valence band edge: 0.46 eV
|U|/(2kT): 3.8682 (no unit)
exp(U/(2kT)): 0.02090 (no unit)
exp(-U/(2kT)): 47.85 (no unit)
D+ fraction: 48.98 percent
D0 fraction, state sum: 2.047 percent
D- fraction: 48.98 percent
D0 fraction, formula: 2.047 percent
Sites in counting test: 200000 sites
D0 fraction, counting: 2.047 percent
D0 fraction without spin factor: 1.034 percent
Activation energy of D0/(D+ + D-): 0.1000 eV
Vibration model, repulsion Uc: 0.40 eV
Vibration model, relaxation P: 0.30 eV
Vibration model, quantum: 0.030 eV
Vibration model, U by diagonalization: -0.2000 eV
Vibration model, D0 fraction: 2.047 percent
Site density (rough): 1.0e+12 per cm2
Unpaired-spin density: 2.047e+10 per cm2
Positive U for comparison (rough): 0.60 eV
D0 fraction at positive U: 99.9991 percent
Standard deviation for each spread: 0.05 eV
D0 fraction with spread of U: 3.10 percent
D0 fraction with spread of midpoint: 1.07 percent
Mean site spacing: 10.0 nm
Mean relative permittivity (rough): 7.8 (no unit)
Coulomb energy at mean spacing: 0.0185 eV
D0 fraction with one neighbour: 1.63 percent
Softening of three D0 vibrations: 10 percent
Vibrational weight ratio: 1.415 (no unit)
D0 fraction with softening: 2.87 percent
Higher temperature: 400 K
D0 fraction at higher temperature: 5.21 percent
Capture cross-section (rough): 1e-15 cm2
Carrier thermal speed (rough): 1e+07 cm/s
Midgap carrier density (rough): 1e+10 per cm3
Capture time without barrier: 0.010 s
Chosen capture barrier: 0.30 eV
Capture time with barrier: 1.10e+03 s
\end{verbatim}
